# Charge to fill a cadmium (111) plane in CdTe electrodeposition

## Problem

In electrochemical atomic layer epitaxy, CdTe is grown by depositing tellurium and cadmium in turn from solution. Consider the cadmium half of a cycle. The surface already carries neutral tellurium from the step before, and divalent cadmium ions from the solution are deposited on it at a potential where no bulk cadmium metal forms. CdTe has the zinc-blende structure, with cubic lattice constant $a=0.648$ nm near room temperature, a rounded value.

1. The growth face is (111). What cathodic charge per square centimetre of true surface fills one complete cadmium plane at its bulk density?

2. The electrode has a roughness factor $r=1.05$ (true area divided by geometric area). Per geometric area, its double-layer capacitance is $C=20$ µF/cm² and a steady side reaction draws a background current $j_b=0.50$ µA/cm². The cadmium pulse is a cathodic potential step of size $\Delta V=0.20$ V lasting $t=15$ s. What charge per geometric area does a coulometer read if the plane is just filled? In a second pulse with the same settings, the reading at the end equals the ideal charge of part 1. What fraction of the plane was filled?

Cathodic charges and currents are quoted as positive magnitudes throughout.

## A tempting solution

The cadmium atoms form a face-centred cubic lattice. A face of the cubic cell has area $a^2$. It holds one atom at its centre and four at its corners, each corner atom being shared by four faces in the same plane. That makes $1+4\times\tfrac14=2$ atoms per $a^2$. The crystal is cubic, so its density should not depend on direction, and each ion takes two electrons. Hence

$$
Q=\frac{2e\cdot 2}{a^2}=152.6\ \text{µC/cm}^2 .
$$

For part 2, a coulometer counts electrons and each cadmium ion needs two of them. The reading for a full plane is therefore the ideal charge, and a pulse that reads the ideal charge has filled the plane.

## Where it fails

The electron count and the atom count on the cube face are both right. The fault in part 1 is the step from "the crystal is cubic" to "every plane is equally dense". What does not depend on direction is the number of atoms per volume, $n=4/a^3$. Take a slab of area $A$ whose thickness $d$ is the distance between neighbouring cadmium planes. It contains one plane, so it holds $\sigma A$ atoms, where $\sigma$ is the plane's density. It also holds $nAd$ atoms. Therefore

$$
\sigma=nd .
$$

The spacing $d$ depends on the face, and so does $\sigma$. The cube face is a (100) plane, with $d=a/2$ and $\sigma=2/a^2$. The answer 152.6 µC/cm² belongs to that face, not to (111).

The fault in part 2 is that a coulometer counts all the electrons that pass through the external circuit. Some charge the double layer and some feed the side reaction. Moreover, the true area to be covered is larger than the geometric area by which the reading is divided.

## Solution of part 1

**Electrons per ion.** The half-reaction, with $z$ electrons still to be found, is

$$
\mathrm{Cd^{2+}+Te}+z\,e^-\rightarrow\mathrm{CdTe}.
$$

The charge on the left is $+2-z$ and on the right it is zero, so $z=2$. In the finished compound the two electrons are formally assigned to tellurium, which goes from 0 to −2, while cadmium stays at +2. The count of two electrons per cadmium ion follows from charge balance and does not depend on this assignment. The charge that deposited the tellurium passed in the earlier step and is not included here.

**Area per cadmium site.** With one cadmium atom at the origin, the cadmium sites are

$$
\mathbf R=\frac a2(m_1,m_2,m_3),\qquad m_1+m_2+m_3\ \text{even},
$$

with integer $m_i$. The (111) plane through the origin contains the sites with $m_1+m_2+m_3=0$. Two vectors in this plane are

$$
\mathbf u=\frac a2(1,-1,0),\qquad \mathbf w=\frac a2(0,1,-1).
$$

Every site of the plane is an integer combination of them:

$$
\frac a2(m_1,m_2,m_3)=m_1\mathbf u+(m_1+m_2)\mathbf w .
$$

The first two components agree at once. The third is $-(m_1+m_2)$ in units of $a/2$, which equals $m_3$ because the sum is zero. The parallelogram spanned by $\mathbf u$ and $\mathbf w$ therefore holds one cadmium site. Its area follows from

$$
\mathbf u\times\mathbf w=\frac{a^2}{4}(1,1,1),\qquad
|\mathbf u\times\mathbf w|=\frac{\sqrt3\,a^2}{4}.
$$

The site density is the inverse of this area:

$$
\sigma=\frac{4}{\sqrt3\,a^2}.
$$

**Check through the spacing.** The height of a site along the unit normal $(1,1,1)/\sqrt3$ is

$$
h=\frac{a}{2\sqrt3}(m_1+m_2+m_3).
$$

Since the sum is even, neighbouring planes are separated by $d=a/\sqrt3=0.374$ nm. Then

$$
\sigma=nd=\frac4{a^3}\,\frac a{\sqrt3}=\frac4{\sqrt3\,a^2},
$$

in agreement with the area count.

Tellurium does not share this plane. The tellurium sites are displaced from the cadmium sites by $(a/4)(1,1,1)$, which is a height of $\sqrt3a/4$. Their distance from the next cadmium plane above is

$$
\frac a{\sqrt3}-\frac{\sqrt3a}{4}=\frac{4a-3a}{4\sqrt3}=\frac{a}{4\sqrt3}=0.0935\ \text{nm}.
$$

One cadmium plane is thus a distinct layer, and filling it is the cadmium half of one Cd–Te double layer.

**Charge.** Multiplying the site density by the charge per ion gives

$$
Q=2e\sigma=\frac{8e}{\sqrt3\,a^2}.
$$

The area per site is $\sqrt3(0.648\ \text{nm})^2/4=0.18182$ nm². Its inverse is $5.4998$ nm⁻², and since 1 cm² is $10^{14}$ nm², $\sigma=5.4998\times10^{14}$ cm⁻². Therefore

$$
Q=2(1.602177\times10^{-19}\ \text{C})(5.4998\times10^{14}\ \text{cm}^{-2})
=1.762\times10^{-4}\ \text{C/cm}^2 .
$$

The required charge is about **176 µC/cm²**, or 1.76 C/m². The cube-face answer is smaller by the factor $\sqrt3/2$, which puts it 13% below the correct value.

The rounding of $a$ does not disturb this result. Changing $a$ by 0.0005 nm either way moves $Q$ between 175.96 and 176.51 µC/cm².

The same slab argument gives a further case. Along the normal of a (110) plane the site heights are $(m_1+m_2)a/(2\sqrt2)$. Here $m_1+m_2$ can be any integer, because $m_3$ can be chosen to make the total even. The spacing is $a/(2\sqrt2)$, the density is $\sqrt2/a^2$, and the charge is 107.9 µC/cm². This charge counts only the cadmium. A (110) plane also contains tellurium sites, so its cadmium is not a separate layer as it is in (111). A charge "per monolayer" therefore has a meaning only when the face is named.

The amount of cadmium is also instructive. One (111) plane contains 0.913 nmol/cm². A 1 mmol/L solution holds 1000 nmol/cm³, so a solution layer about 9 µm thick contains enough cadmium for the whole plane.

## Solution of part 2

Let $\theta$ be the filled fraction of the plane and $\varphi$ the change in potential across the double layer since the start of the pulse, positive in the cathodic direction. Per geometric area, the current $j$ in the external circuit has three destinations:

$$
j=C\frac{d\varphi}{dt}+rQ\frac{d\theta}{dt}+j_b .
$$

The factor $r$ appears because each geometric square centimetre carries $r$ square centimetres of true surface, all of which is taken here to have the (111) site density. No such factor multiplies $C$ or $j_b$, since both were given per geometric area. The first term assumes that the deposited cadmium changes neither $C$ nor the potential at which the double layer is uncharged. On a real electrode both can change. A shift of that potential by 0.3 V, for example, would alter the reading by $20\times0.3=6$ µC/cm². Integrating from an initially empty cadmium plane, with constant $C$ and $j_b$, gives

$$
Q_{\rm read}=C\varphi(t)+rQ\theta(t)+j_bt .
$$

If the series resistance times area is $R$, then $\varphi=\Delta V-Rj$. Once the current has become small the resistive drop $Rj$ is negligible, and $\varphi(t)$ may be replaced by $\Delta V$:

$$
Q_{\rm read}=rQ\theta+C\Delta V+j_bt .
$$

**Full plane.** With $\theta=1$, the extra true area adds $(r-1)Q=0.05\times176.23=8.81$ µC/cm². The double layer takes $20\times0.20=4.00$ µC/cm², and the side reaction takes $0.50\times15=7.50$ µC/cm². Hence

$$
Q_{\rm read}=176.23+8.81+4.00+7.50\approx196.5\ \text{µC/cm}^2 .
$$

A simulated pulse tests the replacement of $\varphi$ by $\Delta V$ and checks that 15 s is long enough for one assumed reaction rate. It used $R=10$ Ω cm² and a surface-limited filling rate $d\theta/dt=k(1-\theta)\varphi/\Delta V$ with $k=1$ s⁻¹. Its integrated current was 196.55 µC/cm², the same as the formula to the digits printed. A slower reaction could leave the plane unfinished at 15 s, and the formula would then need the actual $\theta$.

**Reading equal to the ideal charge.** Solving for the filled fraction,

$$
\theta=\frac{Q_{\rm read}-C\Delta V-j_bt}{rQ}
=\frac{176.23-4.00-7.50}{1.05\times176.23}=0.89 .
$$

About 11% of the sites are still empty, although the reading matches the ideal charge. The three corrections also behave differently. With the assumptions above, the double-layer term is fixed by the potential step, while the roughness term $(r-1)Q\theta$ grows with the filled fraction. The background term grows with time, so in this model a longer wait after the plane is full raises the reading without adding cadmium.

## Comparison with real deposition

The lattice constant is that of real CdTe. The electrode and pulse values are rough typical ones, and $r=1.05$ describes a very smooth electrode. A roughness factor of 1.5 would by itself add 88 µC/cm² to the full-plane reading, far more than the other corrections here. The background depends strongly on how well dissolved oxygen is removed.

Strain matters when a thin deposit is stretched or compressed to fit its substrate. The site density varies as the inverse square of the in-plane length, so a 1% stretch in both in-plane directions changes $Q$ to $176.23/1.01^2$, a fall of 3.5 µC/cm². Warming by 10 K, with a rough linear expansion of $5\times10^{-6}$ K⁻¹, lowers $Q$ by only 0.02 µC/cm².

It is also open to doubt whether each pulse fills the plane completely and then stops. Nothing in the geometry guarantees this. With the settings of part 2, each per cent of missing cadmium lowers the reading by $0.01\,rQ=1.85$ µC/cm². If the potential is driven far enough for bulk cadmium to form, the charge is no longer limited by the surface. The value 176 µC/cm² is thus the charge needed for one full plane, and a measured charge shows how full the plane is only after the other contributions have been determined and bulk deposition has been excluded. The computed values are collected in the numerical output below. The coverage in its last numerical line belongs to the second pulse of part 2, which runs for the full 15 s. A pulse cut short as soon as the reading reached the ideal charge would have collected less background charge, and its coverage would be higher.

## Calculated quantities

```
Lattice constant a: 0.648 nm
Elementary charge: 1.602177e-19 C
Electrons per cadmium ion: 2
Area per Cd site in (111): 0.18182 nm2
Cd site density in (111): 5.4998 nm^-2
Cd site density in (111): 5.4998e+14 cm^-2
Site density from disc count: 5.5010 nm^-2
Cadmium in one plane: 0.9133 nmol/cm2
Spacing of Cd (111) planes: 0.3741 nm
Nearest Te plane to a Cd plane: 0.0935 nm
Ideal charge Q for (111): 176.23 uC/cm2
Q for a larger by 0.0005 nm: 175.96 uC/cm2
Q for a smaller by 0.0005 nm: 176.51 uC/cm2
Charge for a (100) Cd plane: 152.62 uC/cm2
Charge for a (110) Cd plane: 107.92 uC/cm2
Roughness factor: 1.05 (dimensionless)
Double-layer capacitance: 20.0 uF/cm2
Cathodic potential step: 0.20 V
Background current density: 0.50 uA/cm2
Pulse time: 15.0 s
Extra charge from roughness: 8.81 uC/cm2
Double-layer charge: 4.00 uC/cm2
Background charge: 7.50 uC/cm2
In-plane tensile strain: 1.0 %
Change of Q from strain: -3.47 uC/cm2
Linear thermal expansion: 5.0e-06 1/K
Temperature rise: 10.0 K
Change of Q from warming: -0.018 uC/cm2
Reading for a full plane: 196.55 uC/cm2
Simulation series resistance: 10.0 ohm cm2
Simulation reaction rate: 1.0 1/s
Reading from simulated pulse: 196.55 uC/cm2
Coverage if stopped at ideal Q: 0.890 (fraction)
```
